# Dose-Matched Implant Profiles in Layers: Sodium Through Oxide into Silicon

## A case that can be seen through

Ions enter an amorphous silicon film of thickness \(d\) that lies on silicon of half its atomic density. On a path element \(ds\), the chance of a collision and the electronic energy loss are both proportional to \(N\,ds\), where \(N\) is the atomic density. An ion whose direction cosine to the inward normal is \(u\) changes its depth by \(dx=u\,ds\). Its areal depth therefore changes by

\[
d\eta=N\,dx=u\,(N\,ds).
\]

Written in \(N\,ds\) and \(\eta\), an ion history no longer contains the density. The distribution of final areal depth is the same in the film, in the substrate and in the stack. The substrate profile must be entered where its areal depth equals that of the film, \(N_2t=N_1d\), so here \(t=2d\).

The same \(t\) follows from counting ions. Let \(H_k(x)\) be the fraction of incident ions that do not come to rest deeper than \(x\) in a half-space of material \(k\), reflected ions included. If \(G(\eta)\) is the common areal distribution, \(H_k(x)=G(N_kx)\), and \(H_2(t)=H_1(d)\) gives \(N_2t=N_1d\). For \(x>d\),

\[
H_2(x-d+t)=G\big(N_1d+N_2(x-d)\big),
\]

which is the true stack profile. Dose matching applies this counting rule to layers of different composition, where the argument behind it no longer holds.

## The scheme and its dose

Layer \(k\) has thickness \(d_k\) and its top at \(X_k\); the last layer, \(n\), is infinitely thick. Start with \(t_1=0\) and set

\[
H_{k+1}(t_{k+1})=H_k(t_k+d_k),\qquad
C(x)=D\,H_k'(x-X_k+t_k)\ \text{ in layer }k,
\]

where \(D\) is the incident dose. The retained dose is

\[
\frac{D_{\rm ret}}{D}=\sum_{k=1}^{n-1}\big[H_k(t_k+d_k)-H_k(t_k)\big]+1-H_n(t_n).
\]

Replacing \(H_k(t_k+d_k)\) by \(H_{k+1}(t_{k+1})\) makes the sum telescope to \(H_n(t_n)-H_1(0)\), so

\[
D_{\rm ret}=D\,[1-H_1(0)].
\]

The missing part \(H_1(0)\) is the reflected fraction. This holds for any profiles for which the matching equations can be solved, good or bad. Conservation of total dose thus checks the implementation but says nothing about the shape.

```
start[1] = 0
for k = 1 .. n-1:
    h = H[k](start[k] + thickness[k])
    if h < H[k+1](0): report "no entry at t >= 0"
    start[k+1] = inverse_H[k+1](h)
for each depth x in layer k:
    cumulative(x) = H[k](x - top[k] + start[k])
```

The guard applies to sampled profiles. Gaussians extend to \(x<0\) and may have a negative entry.

**Cost.** For a profile sampled with \(n_s\) ions, sorting costs \(O(n_s\log n_s)\) once and each evaluation \(O(\log n_s)\). The single-material profiles serve for every thickness at the same ion energy and angle of incidence.

**Stability.** Let \(\delta h\) be the combined sampling error of the two cumulative fractions at the joint. Linearizing the matching equation gives

\[
\delta t_{k+1}=\frac{H_k'(t_k+d_k)\,\delta t_k+\delta h}{H_{k+1}'(t_{k+1})}.
\]

The sampling error \(\delta h\) also shrinks towards both ends of the profile, but more slowly than the density there. The entry is therefore least well determined near the surface and, above all, in the deep tail.

## Gaussian layers and two limits

For Gaussians with mean \(R_k\) and standard deviation \(\Delta R_k\), \(H_k(x)=\Phi[(x-R_k)/\Delta R_k]\), where \(\Phi\) is the normal cumulative function. The weight at \(x<0\) stands for reflection. Since \(\Phi\) is monotonic, equal fractions mean equal arguments:

\[
\frac{t-R_2}{\Delta R_2}=\frac{d-R_1}{\Delta R_1}
\;\Rightarrow\;
t=R_2+\frac{\Delta R_2}{\Delta R_1}(d-R_1).
\]

An implementation can pass on this argument and never evaluate \(\Phi\), which avoids rounding loss in the tails. The densities on the two sides share the same exponential and differ by their prefactors, so \(C(d^+)/C(d^-)=\Delta R_1/\Delta R_2\).

Range scaling uses \(t_s=dR_2/R_1\) instead. Subtracting, with \(R_2=R_1(R_2/R_1)\),

\[
t-t_s=(R_1-d)\frac{R_2}{R_1}-(R_1-d)\frac{\Delta R_2}{\Delta R_1}
=(R_1-d)\left(\frac{R_2}{R_1}-\frac{\Delta R_2}{\Delta R_1}\right).
\]

The two entries agree if the relative straggling \(\Delta R/R\) is the same in both materials, or if \(d=R_1\). Range scaling gives the total, reflected part included, \(1+H_1(d)-H_2(t_s)\) in units of \(D\). Multiplying the deeper part by

\[
A=\frac{1-H_1(d)}{1-H_2(t_s)}
\]

restores the dose, because the deeper layer then holds \(A[1-H_2(t_s)]=1-H_1(d)\). If the layers differ only in density, \(H_2(t_s)=H_1(d)\) and \(A=1\), so this variant is also exact there.

For a very thick top layer the transmitted dose vanishes and the matched profile tends to the single-material profile \(H_1\). The matching step then adds no error, but a Gaussian \(H_1\) keeps its own deviation from the simulated profile. The thin limit is different. The Gaussian centre in the second layer lies at

\[
d+R_2-t=d+\frac{\Delta R_2}{\Delta R_1}(R_1-d)\;\xrightarrow{d\to0}\;\frac{\Delta R_2}{\Delta R_1}R_1 ,
\]

whereas without a top layer it must lie at \(R_2\). A vanishing film therefore displaces the profile whenever the relative straggling differs.

## The binary-collision reference

The reference follows sodium ions of 20000 eV, at normal incidence, through 250 Å of SiO\(_2\) into amorphous silicon. The mass of sodium lies between those of oxygen and silicon. The atomic densities are the round values 0.066 and 0.05 Å\(^{-3}\). The model leaves out channelling, diffusion, sputtering, recoil mixing and electronic straggling; it is a reference for the matching step, not a substitute for measurement.

**Scattering.** In atomic units the pair potential is \(V(R)=(Z_1Z_2/R)\,\varphi(R/a)\), with \(a=0.8854/(Z_1^{0.23}+Z_2^{0.23})\) and the universal screening function

\[
\begin{aligned}
\varphi(r)={}&0.1818e^{-3.2r}+0.5099e^{-0.9423r}\\
&+0.2802e^{-0.4029r}+0.02817e^{-0.2016r}.
\end{aligned}
\]

For relative motion with energy \(E_{cm}=EM_2/(M_1+M_2)\) and impact parameter \(p\), conservation of energy and angular momentum gives \(|d\phi/dR|=(p/R^2)/\sqrt{1-V/E_{cm}-p^2/R^2}\), where \(\phi\) is the polar angle. With \(r=R/a\), \(b=p/a\) and \(\varepsilon=aE_{cm}/(Z_1Z_2)\), the ratio \(V/E_{cm}\) becomes \(\varphi(r)/(r\varepsilon)\). The inward and outward branches contribute equally:

\[
\theta=\pi-2b\int_{r_0}^{\infty}\frac{dr}{r^2\sqrt{g(r)}},\qquad
g=1-\frac{\varphi(r)}{r\varepsilon}-\frac{b^2}{r^2},\quad g(r_0)=0.
\]

Substituting \(r=r_0/\cos\gamma\), so that \(dr/r^2=\sin\gamma\,d\gamma/r_0\), removes the endpoint singularity:

\[
\theta=\pi-\frac{2b}{r_0}\int_0^{\pi/2}\frac{\sin\gamma\,d\gamma}{\sqrt{g(r_0/\cos\gamma)}} .
\]

Near \(\gamma=0\), \(g\) grows as \(\gamma^2\) and the integrand stays finite.

In the centre-of-mass frame the target atom moves at \(vM_1/(M_1+M_2)\) before and after the collision. Its laboratory speed afterwards is \(2\sin(\theta/2)\) times this value, so the energy transfer is

\[
T=\tfrac12M_2\,\frac{4M_1^2v^2}{(M_1+M_2)^2}\sin^2\tfrac{\theta}{2}
=\frac{4M_1M_2}{(M_1+M_2)^2}\,E\sin^2\tfrac{\theta}{2}.
\]

Adding the centre-of-mass velocity to that of the ion gives its laboratory deflection, \(\tan\psi=\sin\theta/(\cos\theta+M_1/M_2)\). With a random azimuth \(\omega\), the direction cosine becomes \(u\cos\psi+\sqrt{1-u^2}\,\sin\psi\cos\omega\).

**Electronic loss.** The Lindhard–Scharff cross section is

\[
S_e=\frac{8\pi Z_1^{7/6}Z_2}{(Z_1^{2/3}+Z_2^{2/3})^{3/2}}\,v ,
\]

averaged over the composition in the oxide. Since \(v\propto\sqrt E\), the loss is \(dE/ds=-c\sqrt E\), hence \(d\sqrt E/ds=-c/2\), and \(\sqrt E\) falls linearly along a flight.

**Flights.** Impact parameters are drawn uniformly over a disc of radius 1.5 Å and area \(\sigma\). In silicon the cutoff keeps 99.8% of the nuclear stopping at 1000 eV and 97.0% at 100 eV. Free flights are exponential with mean \(1/(N\sigma)\). The exponential law has no memory, so a flight cut at an interface can be redrawn with the new density without bias. An ion stops below 20 eV.

**Mean path.** In an infinite medium let \(L(E)\) be the mean remaining path. Over a short \(ds\),

\[
L(E)=ds+(1-N\sigma ds)\,L(E-NS_e\,ds)+N\sigma ds\,\langle L(E-T)\rangle .
\]

Expanding to first order and dividing by \(ds\),

\[
NS_eL'(E)+N\sigma\,\langle L(E)-L(E-T)\rangle=1 .
\]

The stopping condition is tested only at the end of a flight, so \(L=1/(N\sigma)\) at 20 eV. Solved upward in energy from there, the equation gives 580.8 Å in silicon; 3000 random histories give 583.6 Å with a sampling error of about 4 Å, so the difference of 0.5% lies within the noise. With \(N\sigma=0.05\times\pi\times1.5^2=0.353\) Å\(^{-1}\), one ion makes about \(583.6\times0.353\approx206\) collisions. These collisions, not the matching, dominate the computing cost.

In the density-only stack, histories with equal random numbers agree with the areal-depth rule to \(2.2\times10^{-12}\) Å. The area between the matched and simulated cumulative curves is 0.63 Å, against 226 Å if the top layer is ignored.

## What the interface does to the dose split

Until an ion first crosses depth \(d\), it cannot know what lies behind. The fraction \(q\) that ends without ever crossing is therefore common to the stack and to pure oxide. Let \(r\) be the fraction that crosses and finally ends in front of \(d\) or is reflected. Then

\[
H_{\rm stack}(d)-H_1(d)=(q+r_{\rm stack})-(q+r_1)=r_{\rm stack}-r_1 .
\]

At any \(x\le d\), the returned ions contribute between 0 and \(r\) to each cumulative fraction, so

\[
|H_{\rm stack}(x)-H_1(x)|\le\max(r_{\rm stack},r_1).
\]

The simulated returns are 0.0307 for the stack and 0.0157 for pure oxide. Their difference is \(0.0150\pm0.0012\): silicon sends back about twice as many ions. A plausible reason is kinematic. For \(M_1>M_2\) the deflection formula limits the angle to \(\sin\psi\le M_2/M_1\). Sodium can thus be turned by at most about 44° in one collision with oxygen, while silicon can reverse it. The share of this effect was not isolated.

The directly observed split differs by less, \(0.2254-0.2152=0.0102\). The never-crossed fractions, 0.1947 and 0.1995, differ by sampling, at 1.4 standard errors, and hide part of the effect. The largest gap inside the oxide is also 0.0102, below the bound of 0.0307.

At an incident dose of 0.01 Å\(^{-2}\) (\(10^{14}\) cm\(^{-2}\)), the stack holds 0.00775 Å\(^{-2}\) in silicon and the matched profile 0.00785 Å\(^{-2}\), an excess of 1.3% relative to the stack. From the return difference alone the excess would be \(0.0150/0.7746\approx1.9\%\).

## The shape behind the interface

The single-material moments of the retained ions are \(R_1=390.5\), \(\Delta R_1=166.1\) Å in oxide and \(R_2=410.3\), \(\Delta R_2=190.0\) Å in silicon. The relative straggling is 0.425 and 0.463. With 20000 ions the means carry a sampling error \(\Delta R/\sqrt{n_s}\) of about 1.2 and 1.3 Å, so their last digit is not significant, and the Gaussian and range-scaled entries computed from these moments are uncertain by 1 to 2 Å. The Gaussian entry is

\[
t=410.3+\frac{190.0}{166.1}(250-390.5)\approx249.6\ \text{Å},
\]

in agreement with the unrounded 249.7 Å. Range scaling gives \(250\times410.3/390.5=262.7\) Å, and the sampled profiles give 246.3 Å. The sampled entry has a statistical error: with \(\delta h\approx\sqrt{2\times0.215\times0.785/20000}\approx0.0041\) and a profile density near 0.0015 Å\(^{-1}\), the stability formula gives about 3 Å. Although ions stop at a smaller mean depth in oxide, matching thus treats the oxide as a silicon layer of roughly the same thickness.

Errors relative to the simulated stack are listed below. The gap is the largest difference of cumulative fractions, the area lies between the cumulative curves, and the bin error is half the summed difference over 125 Å bins, reflected ions included.

| Profile | Gap | Area (Å) | Bin error |
|---|---:|---:|---:|
| Dose match, sampled | 0.038 | 15.2 | 0.035 |
| Dose match, Gaussian | 0.051 | 17.4 | 0.057 |
| Range-scaled, dose restored | 0.023 | 8.4 | 0.021 |
| Oxide ignored | 0.031 | 14.7 | 0.043 |
| Two stack runs | 0.017 | 5.3 | 0.016 |

The last row shows the sampling noise from one pair of runs with 20000 ions each. It is an unusually wide pair: the large-sample estimate \(2\exp(-n_s\,\mathrm{gap}^2)\) puts the chance of such a gap near 1%. It therefore serves as a cautious noise scale; the typical gap between two such runs is about 0.009. The other rows are also sampled and would shift with different random histories, so the order of two methods whose errors differ by less than this noise scale is not settled.

Dose matching is no clear improvement on ignoring the oxide here. With sampled profiles its bin error is lower and its gap and area are higher, but all three differences are smaller than the noise in the last row. With Gaussians all three errors are higher than with the oxide ignored. Range scaling with restored dose has the smallest error by all three measures. One energy and one thickness do not establish a general ranking.

The matched ions in silicon lie too deep, at a mean of 480.8 Å against 464.9 Å. Measured from the interface this is 15.9 Å in 214.9 Å, or 7%. Between 250 and 375 Å the matched fraction is 0.227 instead of 0.250; between 750 and 875 Å it is 0.036 instead of 0.026, about 40% too high. The relative error is thus larger in this deep bin than just behind the interface, where it is about 9%.

Matching replaces the ions that leave the oxide by ions that reach \(t\) in pure silicon. At first crossing the former have a mean energy of \(10720\pm24\) eV and the latter \(11754\pm66\) eV. The substitutes carry about 1030 eV too much. Taking mean depth as proportional to energy, and a mean cosine of 0.85, this is worth roughly

\[
1030\times\frac{410.3}{20000}\times0.85\approx18\ \text{Å}.
\]

Their directions are slightly more oblique, with mean cosine 0.845 instead of 0.858, which takes back about 3 Å of a residual range near 225 Å. The estimate of 15 Å has the sign and size of the observed shift. It is a consistency argument, not a separate test of the cause.

The concentration step at the interface is less informative. The Gaussian step is 0.874, but the ratio of the Gaussian doses in 25 Å windows on either side is 0.986, because the profile rises between the window centres. The stack gives \(0.963\pm0.031\) and the sampled match 0.924, which this statistical error does not separate.

## Failure modes

**Thin top layer.** Pure silicon reflects 0.0069 of the ions and pure oxide 0.0026. If the oxide is so thin that \(H_1(d)<0.0069\), the sampled equation has no solution at \(t\ge0\). Setting \(t=0\) then puts the retained fraction below \(1-H_1(0)\) by \(H_2(0)-H_1(d)\), at most 0.0043 for these samples. In the limit \(d\to0\) this is no error, because the result is the pure silicon profile with its own reflection. Gaussians do have a solution, but as \(d\to0\) their centre tends to \(390.5\times190.0/166.1\approx447\) Å instead of 410.3 Å, an error of 9% caused by a film that is no longer there.

**Unequal straggling.** Conserved dose gives no warning of this error. Comparing the Gaussian \(t\) with \(t_s\) costs almost nothing and can reveal unequal straggling: here they differ by 13 Å. The comparison fails for \(d\) near \(R_1\), where the two entries agree whatever the straggling.

**Range scaling without restored dose.** For the Gaussians it gives a total of 0.980 instead of 1, a loss of 2%.

**Gaussian surface tail.** The oxide Gaussian places 0.0094 of the ions above the surface, while the simulation of pure oxide reflects 0.0026. In a stack of 120 Å of oxide, 150 Å of silicon and infinitely thick oxide, the matched Gaussian layer doses, 0.04237, 0.14911 and 0.79915, add up to 1 with that surface weight included. The bookkeeping closes although the reflected fraction is wrong.

The remaining values are in the numerical output.

## Calculated quantities

```
Na energy 20000 eV, stop energy 20 eV, ions per run 20000
oxide thickness 250 angstrom, dose 0.01 per angstrom^2
atomic density SiO2 0.066, Si 0.05 per angstrom^3
masses Na 22.99, Si 28.09, O 16.0 u; cutoff 1.5 angstrom
sin^2(theta/2), eps=0.1 b=1: integral 0.629846, orbit 0.629846
largest table error in sin^2(theta/2): 7.9e-04
nuclear stopping kept by cutoff: 0.9983 at 1000 eV, 0.9701 at 100 eV
electronic loss at 20000 eV: SiO2 12.88, Si 11.68 eV/angstrom
mean path in Si: Monte Carlo 583.6, equation 580.8 angstrom
density-only stack: largest depth error 2.2e-12 angstrom
density-only stack: matched cumulative gap 0.0030
density-only stack: area error matched 0.63, top layer ignored 226.24 angstrom
bulk SiO2: R 390.5, dR 166.1 angstrom, reflected 0.0026
bulk Si:   R 410.3, dR 190.0 angstrom, reflected 0.0069
stack:     R 399.3, dR 179.4 angstrom, reflected 0.0020
relative straggling dR/R: SiO2 0.4254, Si 0.4629
entry coordinate in Si: sampled 246.3, Gaussian 249.7, range-scaled 262.7 angstrom
sampled match: dose error / D 0.0e+00
first crossing, leaving oxide: energy 10720 +- 24 eV, cosine 0.8577 +- 0.0009
first crossing, bulk Si at sampled entry: energy 11754 +- 66 eV, cosine 0.8450 +- 0.0026
three-layer Gaussian doses / D: 0.04237, 0.14911, 0.79915
Gaussian weight above surface 0.00937, three-layer total 1.00000000
range-scaled two-layer total dose / D before rescaling: 0.98033
H at interface: bulk SiO2 0.2152, stack 0.2254, Gaussian 0.1989
never crossed: bulk SiO2 0.1995, stack 0.1947, std error of difference 0.0035
crossed and returned: bulk SiO2 0.0157, stack 0.0307, std error of difference 0.0012
largest cumulative gap inside oxide 0.0102, bound 0.0307
dose in Si per angstrom^2: stack 0.007746, matched 0.007848
Gaussian concentration ratio Si/SiO2 at interface: 0.8744
25-angstrom window ratio Si/SiO2: stack 0.963 +- 0.031, sampled match 0.924, Gaussian 0.986
errors: largest cumulative gap | area in angstrom | half summed bin gap
  two stack runs (noise): 0.0166 | 5.28 | 0.0155
  sampled match: 0.0378 | 15.21 | 0.0349
  Gaussian match: 0.0514 | 17.37 | 0.0567
  range-scaled, rescaled: 0.0226 | 8.44 | 0.0213
  oxide ignored: 0.0306 | 14.72 | 0.0425
ions in Si, stack: mean depth 464.9, std 145.9 angstrom
ions in Si, sampled match: mean depth 480.8, std 152.9 angstrom
ions in Si, Gaussian match: mean depth 476.8, std 145.2 angstrom
ions in Si, range-scaled: mean depth 472.2, std 149.7 angstrom
fraction per depth bin: stack | sampled match | Gaussian match
  0-125 angstrom: 0.0488 | 0.0504 | 0.0456
  125-250 angstrom: 0.1746 | 0.1622 | 0.1439
  250-375 angstrom: 0.2495 | 0.2270 | 0.2267
  375-500 angstrom: 0.2395 | 0.2403 | 0.2554
  500-625 angstrom: 0.1702 | 0.1778 | 0.1895
  625-750 angstrom: 0.0832 | 0.0937 | 0.0926
  750-875 angstrom: 0.0255 | 0.0362 | 0.0298
  875-1000 angstrom: 0.0059 | 0.0080 | 0.0063
```
